**Lyapunov exponent of a random-mass harmonic chain**

For independent masses with mean $m$ and relative variance $\sigma^2$, joined by springs $K$, second-order theory gives $\gamma=(\sigma^2/2)\tan^2(k/2)$ per site, with $m\omega^2/K=4\sin^2(k/2)$. At low frequency this becomes $\gamma=\mathrm{Var}(m_n)\omega^2/(8Km)$, so the localisation length $1/\gamma$ diverges as $\omega^{-2}$. The program asserts agreement between direct iteration of the equation of motion and a linear system for the stationary phase moments, within four standard errors. It also asserts the low-frequency limit, the variance scaling, the second-order phase moments and a relative correction that falls fourfold when the frequency is halved. In the example $\gamma$ is about $3.0\times10^{-4}$ per site at $\omega=2\times10^{-4}$ atomic units, a localisation length of about 3333 sites. Further assertions cover the failure at the band centre, where the output shows a ratio of 0.914 to the formula, and the reduced exponent of a chain with correlated masses. The mean log-transmission of a segment is asserted to agree with $-2\gamma N$, where $N$ is the number of sites, within four standard errors.

## Program and output

```python
"""Lyapunov exponent of a harmonic chain with random masses.

Result under test: for independent masses m_n = m(1+eps_n), equal springs K,
    gamma = (s2/2) tan^2(k/2)  ->  Var(m_n) omega^2 / (8 K m)  as omega -> 0,
where s2 = <eps^2>, m omega^2/K = 4 sin^2(k/2), gamma = growth of ln|u| per site.
The localisation length is 1/gamma sites. Hartree atomic units throughout.
v = -2 tan(k/2) eps is the scaled perturbation, w = exp(2 i theta) the phase factor.
"""
import numpy as np
from scipy import constants as const

K = 0.1
MASSES = np.array([40000.0, 80000.0])
PROB = np.array([0.75, 0.25])
SPACING = 5.0
m = PROB @ MASSES
eps = MASSES / m - 1.0
s2 = PROB @ eps**2
rng = np.random.default_rng(20241)


def wave_number(omega):
    return np.arccos(1.0 - m * omega**2 / (2.0 * K))


def gamma_weak(omega, variance):
    return 0.5 * variance * np.tan(wave_number(omega) / 2.0)**2


def gamma_low(omega, variance):
    return variance * m * omega**2 / (8.0 * K)


def binary_source(scale=1.0):
    """Independent two-valued masses; scale multiplies the deviations eps."""
    light, heavy = m * (1.0 + scale * eps)
    return lambda size: np.where(rng.random(size) < PROB[1], heavy, light)


def differenced_source(delta, size):
    """Correlated masses: eps_n = eta_n - eta_(n-1), eta = +delta or -delta."""
    old = [np.where(rng.random(size) < 0.5, delta, -delta)]

    def draw(count):
        new = np.where(rng.random(count) < 0.5, delta, -delta)
        mass = m * (1.0 + new - old[0])
        old[0] = new
        return mass
    return draw


def direct_gamma(omega, draw, chains, steps):
    """Iterate Newton's equation; return mean growth rate and standard error."""
    k = wave_number(omega)
    phase = 2.0 * np.pi * (np.arange(chains) + 0.5) / chains
    prev, cur = np.cos(phase), np.cos(phase + k)

    def log_norm(a, b):
        return 0.5 * np.log(a * a + b * b - 2.0 * np.cos(k) * a * b)
    start = log_norm(cur, prev)
    ratio = omega**2 / K
    for _ in range(steps):
        prev, cur = cur, (2.0 - ratio * draw(chains)) * cur - prev
    rate = (log_norm(cur, prev) - start) / steps
    return rate.mean(), rate.std(ddof=1) / np.sqrt(chains)


def harmonic_gamma(omega, scale=1.0, size=60):
    """Solve for stationary <w^p> without expanding in disorder; return gamma, <w^p>."""
    k = wave_number(omega)
    points = 2048
    w = np.exp(2j * np.pi * np.arange(points) / points)
    powers = np.arange(1, size + 1)
    transfer = np.zeros((size, size + 1), complex)
    v_values = -2.0 * np.tan(k / 2.0) * scale * eps
    for p, v in zip(PROB, v_values):
        h = 0.5j * v
        image = np.exp(2j * k) * ((1 - h) * w + h) / (1 + h - h * w)
        series = np.fft.fft(image[None, :]**powers[:, None], axis=1) / points
        transfer += p * series[:, :size + 1]
    moments = np.linalg.solve(np.eye(size) - transfer[:, 1:], transfer[:, 0])
    gamma = 0.0
    for p, v in zip(PROB, v_values):
        c = 0.5j * v / (1 + 0.5j * v)
        gamma += p * (0.5 * np.log(1 + v * v / 4)
                      - np.sum(c**powers * moments / powers).real)
    return gamma, moments


def log_transmission(omega, draw, chains, sites):
    """ln T of disordered segments between uniform leads, from the wave equation."""
    k = wave_number(omega)
    prev = np.ones(chains, complex)
    cur = np.full(chains, np.exp(-1j * k))
    for _ in range(sites):
        prev, cur = cur, (2.0 - draw(chains) * omega**2 / K) * cur - prev
    incident = np.abs(cur - np.exp(1j * k) * prev)**2 / (4 * np.sin(k)**2)
    reflected = np.abs(cur - np.exp(-1j * k) * prev)**2 / (4 * np.sin(k)**2)
    assert np.max(np.abs(incident - reflected - 1.0) / incident) < 1e-7
    return -np.log(incident)


print("Model chain, Hartree atomic units")
print(f"masses: {MASSES[0]:.0f} and {MASSES[1]:.0f} m_e, probabilities {PROB[0]}, {PROB[1]}")
print(f"mean mass = {m:.0f} m_e, relative variance s2 = {s2:.4f}")
print(f"spring K = {K} hartree/bohr^2, spacing = {SPACING} bohr")

# Uniform-phase average of the one-site growth, by quadrature.
theta = 2 * np.pi * np.arange(4000) / 4000
v_test = 0.7
average = np.mean(0.5 * np.log(1 + v_test * np.sin(2 * theta)
                               + v_test**2 * np.sin(theta)**2))
closed = 0.5 * np.log(1 + v_test**2 / 4)
assert abs(average - closed) < 1e-12
print(f"uniform-phase growth at v = {v_test}: quadrature {average:.8f}, closed form {closed:.8f}")

# Main example at low frequency, and a higher frequency.
omega0 = 2.0e-4
k0 = wave_number(omega0)
g_low = gamma_low(omega0, s2)
g_weak = gamma_weak(omega0, s2)
g_harm = harmonic_gamma(omega0)[0]
g_dir, err = direct_gamma(omega0, binary_source(), 4000, 60000)
assert abs(g_dir - g_harm) < 4 * err
assert abs(g_dir / g_low - 1) < 0.025   # sampling error plus order-Omega^2 correction
thz = omega0 / (2 * np.pi * const.physical_constants["atomic unit of time"][0]) / 1e12
bohr = const.physical_constants["Bohr radius"][0]
print(f"Example: omega = {omega0:.1e} a.u. (frequency {thz:.3f} THz)")
print(f"  Omega^2 = {m * omega0**2 / K:.4f}, k = {k0:.5f} rad per site")
print(f"  gamma, low-frequency law  = {g_low:.4e} per site")
print(f"  gamma, weak-disorder form = {g_weak:.4e} per site")
print(f"  gamma, phase harmonics    = {g_harm:.4e} per site")
print(f"  gamma, direct iteration   = {g_dir:.4e} +- {err:.1e} per site")
print(f"  localisation length (law) = {1 / g_low:.1f} sites = {SPACING / g_low:.0f} bohr"
      f" = {SPACING / g_low * bohr * 1e6:.3f} micrometre")

omega1 = 1.0e-3
g1_harm = harmonic_gamma(omega1)[0]
g1_dir, err1 = direct_gamma(omega1, binary_source(), 4000, 20000)
assert abs(g1_dir - g1_harm) < 4 * err1
print(f"At omega = {omega1:.1e} a.u.: direct {g1_dir:.4e} +- {err1:.1e},"
      f" harmonics {g1_harm:.4e} per site")

# Approach to the low-frequency law at fixed, not weak, disorder.
print("omega (a.u.) | gamma harmonics | weak form | low law (per site) | harmonics/low law")
excess = []
for omega in (8e-4, 4e-4, 2e-4, 1e-4, 5e-5):
    g = harmonic_gamma(omega)[0]
    low = gamma_low(omega, s2)
    excess.append(g / low - 1)
    print(f"  {omega:.1e} | {g:.5e} | {gamma_weak(omega, s2):.5e} | {low:.5e} | {g / low:.6f}")
order_ratio = excess[-2] / excess[-1]
assert abs(excess[-1]) < 1e-3
assert 3.8 < order_ratio < 4.2
print(f"relative correction falls by {order_ratio:.3f} when omega is halved (last pair)")
var_ratio = harmonic_gamma(1e-4)[0] / harmonic_gamma(1e-4, 0.5)[0]
assert abs(var_ratio - 4) < 0.02
print(f"gamma ratio when mass deviations are doubled, omega = 1.0e-4: {var_ratio:.5f}")

# Stationary phase moments at weak disorder.
scale = 0.1
k1 = wave_number(omega1)
v2 = 4 * np.tan(k1 / 2)**2 * scale**2 * s2
moments = harmonic_gamma(omega1, scale)[1]
predicted = [v2 / 8 * (1j / np.tan(k1) - 1), -v2 / 8 * (1j / np.tan(2 * k1) - 1)]
print(f"Phase moments, deviations x {scale}, omega = {omega1:.1e} a.u.")
for p in (0, 1):
    assert abs(moments[p] - predicted[p]) < 0.06 * abs(predicted[p])  # next order in v
    print(f"  <w^{p + 1}>: solved {moments[p]:.4e}, second order {predicted[p]:.4e}")

# Band centre: the second-order formula fails there but not nearby.
omega_c = np.sqrt(2 * K / m)
weak_c = gamma_weak(omega_c, scale**2 * s2)
centre = harmonic_gamma(omega_c, scale)[0] / weak_c
centre_check = harmonic_gamma(omega_c, scale, 90)[0] / weak_c
gc_dir, err_c = direct_gamma(omega_c, binary_source(scale), 4000, 20000)
near = harmonic_gamma(1.7e-3, scale)[0] / gamma_weak(1.7e-3, scale**2 * s2)
assert abs(centre - centre_check) < 1e-5
assert abs(gc_dir / weak_c - centre) < 4 * err_c / weak_c
assert centre < 0.95 and abs(near - 1) < 0.01
print(f"Band centre omega = {omega_c:.3e} a.u., deviations x {scale}: gamma/weak form")
print(f"  harmonics {centre:.4f}, direct {gc_dir / weak_c:.4f} +- {err_c / weak_c:.4f}")
print(f"  off centre, omega = 1.7e-3 a.u.: harmonics {near:.4f}")

# Correlated masses with no long-wavelength fluctuation.
delta, chains = 0.1, 4000
omega2 = np.sqrt(0.3 * K / m)
k2 = wave_number(omega2)
spectrum = 2 * delta**2 - 2 * delta**2 * np.cos(2 * k2)
g_corr = gamma_weak(omega2, spectrum)
g_iid = gamma_weak(omega2, 2 * delta**2)
g2_dir, err2 = direct_gamma(omega2, differenced_source(delta, chains), chains, 20000)
assert abs(g2_dir / g_corr - 1) < 0.05   # sampling error plus next order in disorder
assert g2_dir < 0.7 * g_iid
print(f"Correlated masses, eta = +-{delta}, omega = {omega2:.4e} a.u. (Omega^2 = 0.3)")
print(f"  direct {g2_dir:.4e} +- {err2:.1e}, with S(2k) {g_corr:.4e},"
      f" ignoring correlation {g_iid:.4e} per site")

# Transmission through one localisation length.
sites = int(round(1 / g_low))
log_t = log_transmission(omega0, binary_source(), 20000, sites)
err_t = log_t.std(ddof=1) / np.sqrt(log_t.size)
assert abs(log_t.mean() + 2 * g_weak * sites) < 4 * err_t
print(f"Transmission, {sites} sites, omega = {omega0:.1e} a.u.:")
print(f"  mean ln T = {log_t.mean():.4f} +- {err_t:.4f}, -2 gamma N = {-2 * g_weak * sites:.4f}")

print("ALL CHECKS PASSED")
```

Output:

```
Model chain, Hartree atomic units
masses: 40000 and 80000 m_e, probabilities 0.75, 0.25
mean mass = 50000 m_e, relative variance s2 = 0.1200
spring K = 0.1 hartree/bohr^2, spacing = 5.0 bohr
uniform-phase growth at v = 0.7: quadrature 0.05777917, closed form 0.05777917
Example: omega = 2.0e-04 a.u. (frequency 1.316 THz)
  Omega^2 = 0.0200, k = 0.14154 rad per site
  gamma, low-frequency law  = 3.0000e-04 per site
  gamma, weak-disorder form = 3.0151e-04 per site
  gamma, phase harmonics    = 3.0166e-04 per site
  gamma, direct iteration   = 3.0338e-04 +- 1.1e-06 per site
  localisation length (law) = 3333.3 sites = 16667 bohr = 0.882 micrometre
At omega = 1.0e-03 a.u.: direct 8.6357e-03 +- 1.0e-05, harmonics 8.6585e-03 per site
omega (a.u.) | gamma harmonics | weak form | low law (per site) | harmonics/low law
  8.0e-04 | 5.25600e-03 | 5.21739e-03 | 4.80000e-03 | 1.095001
  4.0e-04 | 1.22689e-03 | 1.22449e-03 | 1.20000e-03 | 1.022412
  2.0e-04 | 3.01656e-04 | 3.01508e-04 | 3.00000e-04 | 1.005520
  1.0e-04 | 7.51031e-05 | 7.50939e-05 | 7.50000e-05 | 1.001375
  5.0e-05 | 1.87564e-05 | 1.87559e-05 | 1.87500e-05 | 1.000343
relative correction falls by 4.004 when omega is halved (last pair)
gamma ratio when mass deviations are doubled, omega = 1.0e-4: 4.00040
Phase moments, deviations x 0.1, omega = 1.0e-03 a.u.
  <w^1>: solved -8.7165e-05+9.5933e-05j, second order -8.5714e-05+9.7191e-05j
  <w^2>: solved 8.6065e-05-8.2664e-06j, second order 8.5714e-05-1.0799e-05j
Band centre omega = 2.000e-03 a.u., deviations x 0.1: gamma/weak form
  harmonics 0.9142, direct 0.9092 +- 0.0045
  off centre, omega = 1.7e-3 a.u.: harmonics 1.0002
Correlated masses, eta = +-0.1, omega = 7.7460e-04 a.u. (Omega^2 = 0.3)
  direct 4.4559e-04 +- 2.4e-06, with S(2k) 4.5000e-04, ignoring correlation 8.1081e-04 per site
Transmission, 3333 sites, omega = 2.0e-04 a.u.:
  mean ln T = -1.9961 +- 0.0099, -2 gamma N = -2.0098
ALL CHECKS PASSED
```
